# What an MgF2 window leaves out of argon-plasma photon damage: verification in Python

```python
# Result under test: damage beneath an MgF2 window is only a lower bound on
# argon-plasma photon damage, since the window absorbs the resonance lines.
# Loss L = broken bonds per film area = N0 * integral of [1 - exp(-S(x))] dx,
# S(x) = sum sigma_i F_i T_i exp(-alpha_i x) + P exp(-x/r),
# sigma_i = eta alpha_i / N0; F fluence, T window transmission, eta yield,
# alpha film absorption, N0 bond density, P particle dose, r particle range.
# Model parameters are round, rough values for a porous SiCOH film.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.optimize import brentq
from scipy.special import exp1, expn

NM = 1e-7  # one nanometre in cm
wavelength = np.array([104.8, 106.7, 121.6, 130.4])  # nm
flux = np.array([1e15, 1e15, 5e13, 5e13])  # photons/cm2/s
absorption_depth = np.array([25.0, 25.0, 40.0, 60.0])  # nm
exposure = 300.0  # s
bond_density = 1e22  # cm^-3
scission_yield = 0.05
film = 200.0  # nm
particle_dose = 1.0
particle_range = 5.0  # nm
tail_energy = 0.10  # eV, deliberately gentle window edge
mgf2_cutoff, lif_cutoff = 115.0, 105.0  # nm, 10 percent through 1 mm


def photon_energy(nm):
    return const.h * const.c / (nm * 1e-9 * const.e)


def optical_depth(nm, cutoff, tail=tail_energy, thickness_mm=1.0):
    excess = photon_energy(nm) - photon_energy(cutoff)
    return np.log(10.0) * thickness_mm * np.exp(excess / tail)


nodes, weights = np.polynomial.legendre.leggauss(300)
depth_grid = film * (nodes + 1) / 2
depth_weights = weights * film / 2


def dose(x, trans, particles=0.0, depths=absorption_depth, diffuse=False):
    x = np.atleast_1d(x)
    sigma = scission_yield / (depths * NM * bond_density)
    ratio = x[:, None] / depths
    profile = 2 * expn(2, ratio) if diffuse else np.exp(-ratio)
    photon_part = profile @ (sigma * flux * exposure * trans)
    return photon_part + particles * np.exp(-x / particle_range)


def loss(trans, particles=0.0, **options):
    broken = -np.expm1(-dose(depth_grid, trans, particles, **options))
    return bond_density * NM * np.dot(depth_weights, broken)


energy = photon_energy(wavelength)
mgf2_depth = optical_depth(wavelength, mgf2_cutoff)
mgf2 = np.exp(-mgf2_depth)
lif = np.exp(-optical_depth(wavelength, lif_cutoff))
all_light = np.ones(4)
no_light = np.zeros(4)
no_resonance = np.array([0.0, 0.0, 1.0, 1.0])
resonance_only = np.array([1.0, 1.0, 0.0, 0.0])

# Blocking must survive a wide range of edge slopes and window thicknesses.
for tail in (0.05, 0.1, 0.2, 0.3):
    for thickness in (0.5, 1.0, 5.0):
        passed = np.exp(-optical_depth(wavelength[:2], mgf2_cutoff,
                                      tail, thickness))
        assert np.all(passed < 1e-3)
edge_gap = energy[1] - photon_energy(mgf2_cutoff)
tail_limit = brentq(lambda u: optical_depth(106.7, mgf2_cutoff, u)
                    - np.log(1000.0), 0.05, 5.0)
assert abs(tail_limit - edge_gap / np.log(3.0)) < 1e-8
thin_window = 1e6 * np.log(10.0) / mgf2_depth[1]
assert abs(np.exp(-optical_depth(106.7, mgf2_cutoff,
                                 thickness_mm=thin_window / 1e6))
           - 0.1) < 1e-10


# Closed depth integral against time integration of the bond kinetics.
def ein(z):
    return exp1(z) + np.log(z) + np.euler_gamma


resonance_sigma = scission_yield / (25.0 * NM * bond_density)
surface_dose = resonance_sigma * flux[:2].sum() * exposure
closed_loss = bond_density * 25.0 * NM * (
    ein(surface_dose) - ein(surface_dose * np.exp(-film / 25.0)))
x_ode = np.linspace(0.0, film, 401)
rate = resonance_sigma * flux[:2].sum() * np.exp(-x_ode / 25.0)
kinetics = solve_ivp(lambda t, n: -rate * n, (0, exposure),
                     np.ones_like(x_ode), rtol=1e-8, atol=1e-10)
ode_loss = bond_density * NM * simpson(1 - kinetics.y[:, -1], x=x_ode)
assert abs(ode_loss / closed_loss - 1) < 1e-5
assert abs(loss(resonance_only) / closed_loss - 1) < 1e-8
weak = 1e-5
weak_count = (scission_yield * weak * exposure
              * np.sum(flux * (1 - np.exp(-film / absorption_depth))))
assert abs(loss(weak * all_light) / weak_count - 1) < 1e-4

# Individual photons and particles strike discrete bonds in 1 nm layers.
rng = np.random.default_rng(7)
sites = 4000
sample_area = sites / (bond_density * NM)


def random_hits(trans, particles=0.0):
    broken = np.zeros((int(film), sites), dtype=bool)
    for i in range(4):
        count = int(round(flux[i] * exposure * trans[i] * sample_area))
        x = rng.exponential(absorption_depth[i], count)
        x = x[x < film]
        site = rng.integers(sites, size=len(x))
        effective = rng.random(len(x)) < scission_yield
        broken[x[effective].astype(int), site[effective]] = True
    count = int(round(sites * particles * particle_range))
    x = rng.exponential(particle_range, count)
    x = x[x < film]
    broken[x.astype(int), rng.integers(sites, size=len(x))] = True
    return broken.sum() / sample_area


L_photon = loss(all_light)
L_window = loss(mgf2)
L_particle = loss(no_light, particle_dose)
L_open = loss(all_light, particle_dose)
mc_photon = random_hits(all_light)
mc_window = random_hits(mgf2)
mc_open = random_hits(all_light, particle_dose)
# Tolerances cover counting noise; the covered sample has few broken bonds.
assert abs(mc_photon / L_photon - 1) < 0.03
assert abs(mc_open / L_open - 1) < 0.03
assert abs(mc_window / L_window - 1) < 0.07

difference = L_open - L_window
blocked_loss = L_photon - L_window
added_particle = L_open - L_photon
assert L_window < L_photon < L_open < L_photon + L_particle
assert blocked_loss / difference > 0.5

# Without resonance light, subtraction should recover particle damage.
control_difference = loss(no_resonance, particle_dose) - L_window
assert abs(control_difference / L_particle - 1) < 0.05

# A different plasma can yield the same two measured totals.
other_dose = brentq(lambda p: loss(no_resonance, p) - L_open, 0.0, 1e6)
assert other_dose > particle_dose
probe = 40.0
fraction_first = -np.expm1(-dose(probe, all_light, particle_dose))[0]
fraction_other = -np.expm1(-dose(probe, no_resonance, other_dose))[0]
assert fraction_first > 2 * fraction_other


def caught_fraction(multiplier):
    scale = np.array([1.0, 1.0, multiplier, multiplier])
    return loss(mgf2 * scale) / loss(scale)


needed_multiplier = brentq(lambda m: caught_fraction(m) - 0.9, 1.0, 1e4)
L_lif = loss(lif)
assert L_window < L_lif < L_photon

# Sizes of neglected effects.
diffuse_photon = loss(all_light, diffuse=True)
diffuse_window = loss(mgf2, diffuse=True)
half_window = loss(0.5 * mgf2)
denser_film = loss(all_light, depths=absorption_depth / 1.3)
double_particle = loss(all_light, 2 * particle_dose)
cooling_shift = 1e-3 * 300.0  # eV, rough 1 meV/K over 300 K
assert cooling_shift < edge_gap
emission_threshold = 9.0  # eV, rough
permittivity = 2.5
breakdown = 5.0  # MV/cm, rough
potential_open = energy[0] - emission_threshold
potential_window = energy[2] - emission_threshold
field = potential_open / (film * NM) / 1e6
charge = permittivity * const.epsilon_0 * field * 1e8 * 100
assert field < breakdown


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


for i in range(4):
    print(f"Line {wavelength[i]:.1f} nm: {energy[i]:.3f} eV, flux "
          f"{flux[i]:.1e} /cm2/s, film depth {absorption_depth[i]:.0f} nm")
print(f"MgF2 edge: {mgf2_cutoff:.0f} nm = "
      f"{photon_energy(mgf2_cutoff):.3f} eV (10% through 1 mm)")
show("Window tail energy", tail_energy, "eV")
show("106.7 nm line above edge", edge_gap, "eV")
show("MgF2 optical depth at 104.8 nm", mgf2_depth[0])
show("MgF2 optical depth at 106.7 nm", mgf2_depth[1])
show("MgF2 internal transmission at 121.6 nm", mgf2[2])
show("MgF2 internal transmission at 130.4 nm", mgf2[3])
show("Tail energy needed for 0.1% at 106.7 nm", tail_limit, "eV")
show("Thickness for 10% at 106.7 nm", thin_window, "nm")
show("Exposure time", exposure, "s")
show("Film thickness", film, "nm")
show("Initial bond density", bond_density, "/cm3")
show("Scissions per absorbed photon", scission_yield)
show("Particle surface dose", particle_dose)
show("Particle range", particle_range, "nm")
show("Resonance cross-section per line", resonance_sigma, "cm2")
show("Combined resonance surface dose", surface_dose)
show("Resonance-only loss, closed formula", closed_loss, "/cm2")
show("Resonance-only loss, kinetics", ode_loss, "/cm2")
show("Photon-only loss", L_photon, "/cm2")
show("Photon-only loss, random hits", mc_photon, "/cm2")
show("Loss under MgF2", L_window, "/cm2")
show("Loss under MgF2, random hits", mc_window, "/cm2")
show("Particle-only loss", L_particle, "/cm2")
show("Open loss", L_open, "/cm2")
show("Open loss, random hits", mc_open, "/cm2")
show("Open minus MgF2 loss", difference, "/cm2")
show("Blocked-photon part of difference, photons counted first",
     blocked_loss, "/cm2")
show("Added-particle part of difference", added_particle, "/cm2")
show("Blocked-photon share of difference, photons counted first",
     100*blocked_loss/difference, "%")
show("Naive photon share of open loss", 100 * L_window / L_open, "%")
show("Photon share, particles counted first",
     100 * (L_open - L_particle) / L_open, "%")
show("Photon share, photons counted first", 100 * L_photon / L_open, "%")
show("Photon loss caught under MgF2", 100 * L_window / L_photon, "%")
show("No-resonance control difference", control_difference, "/cm2")
show("Other plasma: particle dose for same totals", other_dose)
show("Broken fraction at 40 nm, first plasma", 100 * fraction_first, "%")
show("Broken fraction at 40 nm, other plasma", 100 * fraction_other, "%")
show("Long-wave flux factor for 90% caught", needed_multiplier)
print(f"Model LiF edge {lif_cutoff:.0f} nm; transmission at 104.8, 106.7 nm: "
      f"{100*lif[0]:.2f}, {100*lif[1]:.2f} %")
show("Photon loss caught under model LiF", 100 * L_lif / L_photon, "%")
show("Diffuse light, no refraction in film: photon-loss change",
     100 * (diffuse_photon / L_photon - 1), "%")
show("Diffuse light, no refraction in film: loss caught under MgF2",
     100 * diffuse_window / diffuse_photon, "%")
show("Half window transmission: covered-loss change",
     100 * (half_window / L_window - 1), "%")
show("Film absorption x1.3: photon-loss change",
     100 * (denser_film / L_photon - 1), "%")
show("Particle dose x2: open-loss change",
     100 * (double_particle / L_open - 1), "%")
show("Rough edge shift on cooling by 300 K", cooling_shift, "eV")
print(f"Rough photoemission threshold {emission_threshold:.1f} eV; "
      f"relative permittivity {permittivity:.1f}")
show("Photoemission potential limit, 104.8 nm", potential_open, "V")
show("Photoemission potential limit, 121.6 nm", potential_window, "V")
show("Film field at 104.8 nm limit", field, "MV/cm")
show("Surface charge at that limit", charge, "uC/cm2")
show("Rough breakdown field", breakdown, "MV/cm")
print("verified")
```

Printed output:

```
Line 104.8 nm: 11.831 eV, flux 1.0e+15 /cm2/s, film depth 25 nm
Line 106.7 nm: 11.620 eV, flux 1.0e+15 /cm2/s, film depth 25 nm
Line 121.6 nm: 10.196 eV, flux 5.0e+13 /cm2/s, film depth 40 nm
Line 130.4 nm: 9.508 eV, flux 5.0e+13 /cm2/s, film depth 60 nm
MgF2 edge: 115 nm = 10.781 eV (10% through 1 mm)
Window tail energy: 0.1 eV
106.7 nm line above edge: 0.8387 eV
MgF2 optical depth at 104.8 nm: 8.305e+04
MgF2 optical depth at 106.7 nm: 1.01e+04
MgF2 internal transmission at 121.6 nm: 0.9934
MgF2 internal transmission at 130.4 nm: 1
Tail energy needed for 0.1% at 106.7 nm: 0.7634 eV
Thickness for 10% at 106.7 nm: 227.9 nm
Exposure time: 300 s
Film thickness: 200 nm
Initial bond density: 1e+22 /cm3
Scissions per absorbed photon: 0.05
Particle surface dose: 1
Particle range: 5 nm
Resonance cross-section per line: 2e-18 cm2
Combined resonance surface dose: 1.2
Resonance-only loss, closed formula: 2.294e+16 /cm2
Resonance-only loss, kinetics: 2.294e+16 /cm2
Photon-only loss: 2.396e+16 /cm2
Photon-only loss, random hits: 2.398e+16 /cm2
Loss under MgF2: 1.452e+15 /cm2
Loss under MgF2, random hits: 1.461e+15 /cm2
Particle-only loss: 3.983e+15 /cm2
Open loss: 2.544e+16 /cm2
Open loss, random hits: 2.552e+16 /cm2
Open minus MgF2 loss: 2.399e+16 /cm2
Blocked-photon part of difference, photons counted first: 2.251e+16 /cm2
Added-particle part of difference: 1.481e+15 /cm2
Blocked-photon share of difference, photons counted first: 93.83 %
Naive photon share of open loss: 5.707 %
Photon share, particles counted first: 84.34 %
Photon share, photons counted first: 94.18 %
Photon loss caught under MgF2: 6.06 %
No-resonance control difference: 3.878e+15 /cm2
Other plasma: particle dose for same totals: 76.39
Broken fraction at 40 nm, first plasma: 22.58 %
Broken fraction at 40 nm, other plasma: 3.819 %
Long-wave flux factor for 90% caught: 68.81
Model LiF edge 105 nm; transmission at 104.8, 106.7 nm: 5.59, 70.41 %
Photon loss caught under model LiF: 47.88 %
Diffuse light, no refraction in film: photon-loss change: -12.26 %
Diffuse light, no refraction in film: loss caught under MgF2: 6.974 %
Half window transmission: covered-loss change: -49.81 %
Film absorption x1.3: photon-loss change: -6.647 %
Particle dose x2: open-loss change: 4.012 %
Rough edge shift on cooling by 300 K: 0.3 eV
Rough photoemission threshold 9.0 eV; relative permittivity 2.5
Photoemission potential limit, 104.8 nm: 2.831 V
Photoemission potential limit, 121.6 nm: 1.196 V
Film field at 104.8 nm limit: 0.1415 MV/cm
Surface charge at that limit: 0.03133 uC/cm2
Rough breakdown field: 5 MV/cm
verified
```
